# Exact SU(2) Symmetry and the Persistent Spin Helix in Two Dimensions, part 2

An electron of effective mass $m$ moves in the $xy$ plane, with $x$ and $y$ along $[100]$ and $[010]$. Its Hamiltonian is

$$H=\frac{p^2}{2m}+V(\mathbf r)+\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y).\tag{1}$$

Here $\mathbf p=\hbar\mathbf k$, $\mathbf k=-i\nabla$, and the $\sigma_i$ are Pauli matrices. The Rashba and linear Dresselhaus strengths $\alpha$ and $\beta$ are constants with the dimension of energy times length. The disorder $V$ is any real scalar potential. For all real $\alpha,\beta$, time reversal makes every level at least a doublet.

The diagonal coordinates are $x_+=(x+y)/\sqrt2$ (along $[110]$, unit vector $\mathbf e_+$) and $x_-=(y-x)/\sqrt2$, with $k_\pm=-i\partial/\partial x_\pm$. The matrices $\tau_1=(\sigma_x+\sigma_y)/\sqrt2$, $\tau_2=\sigma_z$, $\tau_3=(\sigma_x-\sigma_y)/\sqrt2$ obey the Pauli algebra in this order. The spin-orbit term is

$$H_{\rm so}=(\alpha+\beta)k_+\tau_3+(\alpha-\beta)k_-\tau_1.\tag{2}$$

From here on $\beta=\alpha>0$ unless stated otherwise, so $H_{\rm so}=2\alpha k_+\tau_3$. The first half removed this term by a local spin rotation $U$:

$$H=U(h-E_0)U^\dagger,\qquad h=\frac{p^2}{2m}+V(\mathbf r),\qquad U=e^{-iQx_+\tau_3/2},$$

with $Q=2q_0=4m\alpha/\hbar^2$ and $E_0=2m\alpha^2/\hbar^2$. Hence $J_i=U\tau_iU^\dagger/2$ ($i=1,2,3$) commute with $H$ for every $V$ and obey the SU(2) algebra. In particular $J_3=\tau_3/2$, and

$$2J_1=\cos(Qx_+)\tau_1+\sin(Qx_+)\tau_2$$

describes a spin helix of pitch $2\pi/Q$.

For $V=0$, the states with $\tau_3=s=\pm1$ have the energies

$$\varepsilon_s(\mathbf k)=\frac{\hbar^2}{2m}\left|\mathbf k+sq_0\mathbf e_+\right|^2-E_0.\tag{4}$$

At electron density $n$ the Fermi contours are circles of radius $K=\sqrt{2\pi n}$ centred at $-sq_0\mathbf e_+$, and the Fermi energy is $\hbar^2K^2/2m-E_0$. For a pattern of wave vector $Q+\delta$, the energy mismatch $\varepsilon_-(\mathbf k+(Q+\delta)\mathbf e_+)-\varepsilon_+(\mathbf k)$ is

$$\frac{\hbar^2}{m}(k_++q_0)\delta+\frac{\hbar^2\delta^2}{2m}.\tag{6}$$

It vanishes for every $\mathbf k$ at $\delta=0$.

### 9. In what sense the helix persists

For a normalized state $\psi$ define the helix amplitude

$$A(t)=\langle2J_1\rangle=\int d^2r\,\psi^\dagger\left[\cos(Qx_+)\tau_1+\sin(Qx_+)\tau_2\right]\psi .$$

Since $[H,J_1]=0$, $A$ is constant for every initial state and every $V$. The matrix $2J_1$ has eigenvalues $\pm1$ at each point, so $|A|\le1$.

A local law stands behind this global one. Write $\psi=e^{iE_0t/\hbar}U\eta$. Then $i\hbar\,\partial_t\eta=h\eta$, and the density of $2J_i$ is $\eta^\dagger\tau_i\eta$. The potential cancels in its time derivative:

$$\partial_t(\eta^\dagger\tau_i\eta)=\frac{i\hbar}{2m}\left[\eta^\dagger\tau_i\nabla^2\eta-(\nabla^2\eta^\dagger)\tau_i\eta\right]=-\nabla\cdot\mathbf j_i,$$

$$\mathbf j_i=\frac{\hbar}{2mi}\left[\eta^\dagger\tau_i\nabla\eta-(\nabla\eta^\dagger)\tau_i\eta\right].$$

The helical spin density can flow from place to place, but it has no sources or sinks. A local profile may therefore change although the total amplitude does not.

For an electron prepared entirely in the helix, more can be said. Let $\tau_1\chi_1=\chi_1$ and $\psi(0)=U\varphi\chi_1$, with $\varphi$ a normalized scalar function. Then

$$\psi(t)=e^{iE_0t/\hbar}U\varphi(t)\chi_1,\qquad \varphi(t)=e^{-iht/\hbar}\varphi .$$

The spin components are $|\varphi(\mathbf r,t)|^2(\cos Qx_+,\sin Qx_+,0)$ along the $\tau$ axes. The density spreads and scatters, yet wherever the electron is found, its spin has the direction that the helix prescribes for that place.

A stationary profile results if the orbital part is stationary. Take a positive function $f$ of the energy and the unnormalized density matrix $\rho=f(H)(1+2PJ_1)$ with $|P|\le1$. It commutes with $H$, so it is constant in time. Inserting $H=U(h-E_0)U^\dagger$ gives

$$\rho=Uf(h-E_0)(1+P\tau_1)U^\dagger .$$

Its spin matrix at $\mathbf r$ is $f(\mathbf r,\mathbf r)[1+2PJ_1(\mathbf r)]$, where $f(\mathbf r,\mathbf r)$ is the diagonal element of $f(h-E_0)$. The trace over spin yields the density $n(\mathbf r)=2f(\mathbf r,\mathbf r)$ and the local spin

$$\mathbf S(\mathbf r)=Pn(\mathbf r)(\cos Qx_+,\sin Qx_+,0).\tag{12}$$

Disorder makes $n(\mathbf r)$ uneven but leaves the direction of $\mathbf S$ alone.

### 10. Why scattering does not spoil it

The equation of motion of the spin shows the mechanism. As $V$ and $p^2/2m$ commute with $\tau_1$,

$$\frac{d\tau_1}{dt}=\frac i\hbar[2\alpha k_+\tau_3,\tau_1]=\frac i\hbar\,2\alpha k_+(2i\tau_2)=-\frac{4\alpha}{\hbar}k_+\tau_2 .$$

The velocity along $x_+$ is $v_+=\partial H/\partial p_+=(\hbar k_++\hbar q_0\tau_3)/m$. Its spin part drops out of the symmetrized product with $\tau_2$, because $\tau_2$ and $\tau_3$ anticommute:

$$\tfrac12(v_+\tau_2+\tau_2v_+)=\frac{\hbar k_+}{m}\tau_2 .$$

Consequently

$$\frac{d\tau_1}{dt}=-\frac Q2(v_+\tau_2+\tau_2v_+),\qquad \frac{d\tau_2}{dt}=\frac Q2(v_+\tau_1+\tau_1v_+),$$

the second following from $[\tau_3,\tau_2]=-2i\tau_1$ by the same steps. In classical terms the spin turns by $d\theta=Q\,dx_+$. The angle depends on the displacement along $x_+$ and not on the path or the speed. A collision changes the velocity, and the rate of turning changes in proportion.

### 11. Other spin patterns

Consider the pattern $\cos(qx_+)\tau_1+\sin(qx_+)\tau_2$ with another wave vector $q=Q+\delta$, and an electron prepared in it, $\psi(0)=e^{-iqx_+\tau_3/2}\varphi\chi_1$. Let $\chi_\pm$ be the eigenvectors of $\tau_3$ with $\tau_1\chi_\pm=\chi_\mp$, so that $\chi_1=(\chi_++\chi_-)/\sqrt2$. After the factor $U$ is removed, the two components start as $\varphi_\pm=e^{\mp i\delta x_+/2}\varphi$, and each evolves under the scalar $h$. The amplitude $A_q$ of the pattern follows from applying $e^{iqx_+\tau_3/2}$ to $\psi(t)$ and taking the mean of $\tau_1$, which exchanges the components:

$$A_q(t)=\mathrm{Re}\,\langle\varphi_+(t)|e^{-i\delta x_+}|\varphi_-(t)\rangle .\tag{13}$$

At $t=0$ the phases cancel and $A_q=1$. For $\delta=0$ the two functions are identical at all times, and $A_q$ remains 1. For $\delta\ne0$ they start with different momenta and move differently through the disorder. Their plain overlap $\langle\varphi_+(t)|\varphi_-(t)\rangle$ still stays constant, because both evolve under the same $h$. The amplitude (13) is not this overlap: it contains the factor $e^{-i\delta x_+}$, which does not commute with $h$, and so it can decay. A uniform spin along the $\tau_1$ axis has $\delta=-Q$, and the helix of opposite sense has $\delta=-2Q$. The symmetry protects neither. A uniform spin along the $\tau_3$ axis is a different case: it is conserved, because $J_3=\tau_3/2$.

### 12. The equality of strengths is necessary

Let $J$ be an operator, independent of $V$, that commutes with $H$ for every scalar $V$. Subtracting the condition for $V=0$ shows that $J$ commutes with every function of position. It is therefore a matrix function $J(\mathbf r)$, assumed smooth here. Write the spin-orbit term for arbitrary strengths as $\sum_ik_i\Lambda_i$, with

$$\Lambda_x=\beta\sigma_x-\alpha\sigma_y,\qquad \Lambda_y=\alpha\sigma_x-\beta\sigma_y .$$

The product rule gives

$$[H,J]=-\frac{\hbar^2}{2m}\sum_i\left(\partial_i^2J+2(\partial_iJ)\partial_i\right)-i\sum_i\left([\Lambda_i,J]\partial_i+\Lambda_i\partial_iJ\right).$$

This must vanish on every spinor, so the coefficient of each $\partial_i$ vanishes separately:

$$\partial_iJ=-\frac{im}{\hbar^2}[\Lambda_i,J].\tag{14}$$

The terms without a derivative on the spinor then vanish too. By (14), $\partial_i^2J=-(im/\hbar^2)[\Lambda_i,\partial_iJ]$, and these terms become

$$\sum_i\left(\frac i2[\Lambda_i,\partial_iJ]-i\Lambda_i\partial_iJ\right)=-\frac i2\sum_i\{\Lambda_i,\partial_iJ\}=-\frac{m}{2\hbar^2}\sum_i[\Lambda_i^2,J]=0,$$

because $\Lambda_x^2=\Lambda_y^2=\alpha^2+\beta^2$ is a number. The braces denote an anticommutator.

Equation (14) has to be integrable. Equating $\partial_x\partial_yJ$ and $\partial_y\partial_xJ$ and using the Jacobi identity gives

$$[[\Lambda_x,\Lambda_y],J]=0,\qquad [\Lambda_x,\Lambda_y]=(\alpha^2-\beta^2)[\sigma_x,\sigma_y]=2i(\alpha^2-\beta^2)\sigma_z .$$

If $\alpha^2\ne\beta^2$, $J$ must commute with $\sigma_z$, so $J=a_0(\mathbf r)+a(\mathbf r)\sigma_z$. The left side of (14) then contains only the unit matrix and $\sigma_z$. Its right side for $i=x$ is proportional to

$$a[\Lambda_x,\sigma_z]=-2ia(\alpha\sigma_x+\beta\sigma_y).$$

Hence $a=0$, and then $\partial_ia_0=0$. Constants are the whole solution. No conserved spin operator independent of $V$ remains, so not even a U(1) symmetry survives. Time reversal does survive, but it is antiunitary and supplies no conserved spin pattern.

The independence from $V$ matters. For one given potential, operators can be constructed that rotate the two states of each Kramers doublet into each other. They commute with that $H$, but they depend on its eigenstates and do not define a spin pattern common to all disorder.

If $\beta=-\alpha$, the spin-orbit term is $2\alpha k_-\tau_1$. The argument of the first half applies with $x_-$ in place of $x_+$ and $\tau_1$ in place of $\tau_3$. The helix has the same $Q$, lies along $x_-$, and turns in the plane of $\tau_2$ and $\tau_3$.

### 13. Two ways in which the conditions fail

A uniform Zeeman term $b\tau_3$ keeps $J_3$ conserved but not the other generators. From $[\tau_3,J_1]=2iJ_2$ and $[\tau_3,J_2]=-2iJ_1$,

$$\frac{dJ_1}{dt}=-\frac{2b}\hbar J_2,\qquad \frac{dJ_2}{dt}=\frac{2b}\hbar J_1 .$$

The magnitude of the helix remains, while its phase advances.

The cubic Dresselhaus coupling does more harm. In a layer grown along $z$, averaging the bulk coupling over the confined motion gives the linear strength $\beta=-\gamma\langle k_z^2\rangle$ and the additional term

$$H_3=\gamma(k_xk_y^2\sigma_x-k_yk_x^2\sigma_y)=\frac\gamma2(k_+^2-k_-^2)(k_+\tau_3+k_-\tau_1).$$

With $k_+=k\cos\theta$ and $k_-=k\sin\theta$ this is

$$H_3=\frac{\gamma k^3}{4}\left[(\cos\theta+\cos3\theta)\tau_3+(\sin3\theta-\sin\theta)\tau_1\right].$$

The terms in $\cos\theta$ and $\sin\theta$ have the form of a linear Dresselhaus coupling, and replace $\beta$ by $\beta+\gamma k^2/4$. At one value of $k$ a change of $\alpha$ can compensate for this. The terms in $3\theta$ remain, and their spin axis turns with $\theta$.

### 14. A worked example

Take $m=0.05\,m_e$, $\alpha=\beta=20$ meV nm and $n=4\times10^{11}$ cm$^{-2}=0.004$ nm$^{-2}$. These are round model parameters, not those of a real well. With $|\gamma|$ of 10 to 30 meV nm$^3$, as usually quoted for GaAs, the relation $\beta=-\gamma\langle k_z^2\rangle$ gives at most a few meV nm, and wells 10 to 20 nm wide have a pitch of roughly 1 to 10 µm. The large coupling used here keeps the numerical cell small. With $\hbar^2/m=1524$ meV nm$^2$,

$$Q=\frac{4\times20}{1524}=0.0525\ \mathrm{nm}^{-1},\qquad \frac{2\pi}{Q}=119.7\ \mathrm{nm},\qquad E_0=\frac{2\times20^2}{1524}=0.525\ \mathrm{meV}.$$

The pitch is about $0.12$ µm. The Fermi circles have the radius $K=\sqrt{2\pi\times0.004}=0.1585$ nm$^{-1}$ and are shifted by $q_0=0.0262$ nm$^{-1}$ in opposite directions. The Fermi energy is $\tfrac12\times1524\times0.1585^2-0.525\approx18.6$ meV. If the wave vector is $Q/2$ instead of $Q$, then $\delta=-q_0$, and the largest mismatch (6) on the circle is $1524\times(0.1585\times0.0262+0.0262^2/2)\approx6.9$ meV. For $Q$ it vanishes to rounding error.

Disorder was tested in a periodic cell of $239.4\times119.7$ nm$^2$, two pitches long, with one smooth random potential of 3.0 meV rms. The 40 lowest levels agree with the doubled scalar levels, shifted by $E_0$, to better than $10^{-12}$ meV. A wave packet started with mean $k_+=0.105$ nm$^{-1}$. Averaged over the interval from 20 to 40 ps, this mean was $-0.003$ nm$^{-1}$, so the disorder had removed the initial drift on average; in this finite cell the instantaneous mean still fluctuated within about $\pm0.03$ nm$^{-1}$. Over the full 40 ps the helix amplitude differed from its initial value 1 by at most $3\times10^{-11}$ at the sampled times.

In the same potential, the uniform spin along $\tau_1$ and the reverse helix had amplitudes that oscillated between about $-0.26$ and $0.29$ over the same late interval, with averages close to zero. The small averages depend on the time sampling: $-0.002$ and $-0.013$ with steps of 0.2 ps, $-0.0004$ and $+0.002$ with steps of 0.04 ps. With strengths of 30 and 10 meV nm the helix average fell to 0.12. This choice keeps $\alpha+\beta$, so the change comes from the added term $(\alpha-\beta)k_-\tau_1$. With equal strengths and a cubic term of $\gamma=-1000$ meV nm$^3$ the average was 0.34. The magnitude of this $\gamma$ is far larger than the values usually quoted for GaAs or InAs, as is that of $\beta$, so the result is not an estimate for a well made of those materials. The ratio of the two is ordinary, however: it implies $\langle k_z^2\rangle=0.020$ nm$^{-2}$, as in a well about 20 nm wide, and $|\gamma|K^2/4\beta=K^2/4\langle k_z^2\rangle=0.31$ does not depend on the size of $\gamma$. The calculation does not separate the effect of the shifted $\beta$ from that of the terms in $3\theta$. These averages belong to one potential and one finite cell; they are not decay rates.

Equation (12) was tested with a Boltzmann function $f$ at $k_BT=2$ meV and $P=0.1$. The density varied by a factor of 73 over the $31\times13$ grid points, and by about 80 when the same states are sampled more finely. After 40 ps the local spin agreed with (12) to about $10^{-9}$ of the largest spin density. Further values are in the numerical output.

## Table of computed values

```
effective mass: 0.05 m_e
alpha = beta: 20.0 meV nm
electron density: 4.00e+11 cm^-2
hbar^2/m: 1523.99 meV nm^2
circle shift q0 = 2 m alpha/hbar^2: 0.02625 nm^-1
helix wave vector Q = 4 m alpha/hbar^2: 0.05249 nm^-1
helix pitch 2 pi/Q: 119.69 nm
energy shift E0 = 2 m alpha^2/hbar^2: 0.5249 meV
Fermi circle radius K: 0.15853 nm^-1
Fermi energy (zero at k = 0): 18.626 meV
circle crossing points at k+ = 0, |k-|: 0.15635 nm^-1
largest radius error of searched Fermi points: 1.4e-14 nm^-1
density from counting states: 4.001e+11 cm^-2
largest |eps_-(k+Q) - eps_+(k)| on circle: 7.1e-15 meV
same with Q/2 in place of Q: 6.866 meV
local conserved operators incl. identity, by (alpha, beta) in meV nm:
  (20,20): 4  (20,-20): 4  (30,10): 1  (20,0): 1
cell along x+ and x-: 239.4 nm, 119.7 nm
grid points along x+ and x-: 31, 13
disorder rms: 3.0 meV; min -7.35, max 6.00 meV
levels compared with scalar problem: 40
largest level difference after shift E0: 3.7e-13 meV
packet mean k+ at start: 0.10499 nm^-1
packet mean k+, average over 20-40 ps: -0.00319 nm^-1
helix Q, largest change of amplitude in 40 ps: 2.8e-11
pattern amplitude averaged over 20-40 ps (start value 1):
  helix Q, equal strengths: 1.000000
  uniform spin, equal strengths: -0.002
  reverse helix -Q, equal strengths: -0.013
  helix Q, alpha 30, beta 10 meV nm: 0.121
  helix Q, cubic term -1000 meV nm^3: 0.339
<kz^2> implied by beta = -gamma <kz^2>: 0.020 nm^-2
thermal helix: kT 2.0 meV, polarization 0.10, time 40 ps
thermal density, max/min over cell: 73.3
local spin error relative to largest spin density: 1.4e-09
```
